Spacer-squared mobility from a thick, uniformly doped remote slab

**Problem**

A two-dimensional electron sheet lies at z = 0. It has areal density n, one occupied subband, one valley, two spin states and effective mass m. An undoped spacer fills 0 < z < d. Beyond it, single donors of volume density N fill d < z < d + W. All of them are ionized, and their positions are random and uncorrelated. The permittivity ε is uniform, and the temperature is low enough for all scattering to take place elastically at the Fermi surface.

(a) Find the screened potential of one donor in the plane of the electrons, and its strong-screening form.

(b) Find the transport scattering rate due to a thin layer of donors at depth z.

(c) Integrate over the slab. Show that the mobility scales as d² when the slab is thick and n and N are fixed, and find what replaces this law when the slab is thin.

(d) Find how finite slab thickness and finite screening change the local exponent d ln μ/d ln d.

(e) Evaluate the result for a gated GaAs/AlGaAs structure with n = 1.5×10¹¹ cm⁻², N = 1.5×10¹⁷ cm⁻³, W = 100 nm and d = 20, 40 and 60 nm. Take m = 0.067 electron masses and relative permittivity 12.9. What changes if neither a gate nor a surface depletes the slab?

**Solution**

**(a) Screened potential**

Let U(q) be the magnitude of the electron's potential energy at the sheet, Fourier transformed in the plane. A donor attracts electrons, but the sign drops out when U is squared.

Away from the donor, Poisson's equation for wavenumber q has solutions that decay as exp(−q × distance). If the amplitude at the donor is A, the slope jumps there by −2qA. This must equal −e²/ε, so A = e²/(2εq), and the bare potential at the sheet is

U₀ = e² exp(−qz)/(2εq).

The electrons respond. Where their energy is lowered by U, their density rises by DU, where

D = m/(πħ²)

is the density of states including spin. For a parabolic band in two dimensions at zero temperature, without exchange or correlation, this response does not depend on q for q ≤ 2k_F, which covers all elastic scattering. The extra electrons repel others and reduce U:

U = U₀ − [e²/(2εq)] D U.

Multiplying by q and collecting the terms in U gives

U = (e²/2ε) exp(−qz)/(q + q_TF),

q_TF = e²D/(2ε) = me²/(2πεħ²).

The factor exp(−qz) restricts q to values of order 1/z. If q_TF d ≫ 1, then q can be dropped beside q_TF, and

U → (e²/2ε) exp(−qz)/q_TF = exp(−qz)/D = (πħ²/m) exp(−qz).

The permittivity has cancelled. In this limit the strength of the potential is set by how readily the electron gas changes its density.

**(b) Scattering rate of one layer**

For a sample of area A_s, the matrix element for wavevector transfer q is the sum of U(q,z_j) exp(−iq·R_j)/A_s over the donors. In its squared magnitude, terms from two different donors carry random phases and average to zero for q ≠ 0. The remaining terms give

⟨|M|²⟩ = (N/A_s) ∫dz U².

The golden rule, with the weight 1 − cos θ for loss of forward momentum, reads

1/τ = (2π/ħ) Σ_k′ ⟨|M|²⟩ (1 − cos θ) δ(E′ − E).

Spin is conserved, so the sum over final states becomes A_s/(4π²) ∫k′dk′dθ, and k′dk′ = (m/ħ²)dE′. The energy integral removes the delta function:

1/τ = [Nm/(2πħ³)] ∫₀^{2π} dθ (1 − cos θ) ∫dz U².

The integrand is the same for θ and 2π − θ, so

1/τ = [Nm/(πħ³)] ∫₀^π dθ (1 − cos θ) ∫dz U²,

with q = 2k_F sin(θ/2) and k_F = √(2πn).

If k_F d ≫ 1, the factor exp(−2qz) leaves only small angles important. Then q ≈ k_Fθ and 1 − cos θ ≈ θ²/2, and the upper limit may be moved to infinity. The angular integral is

∫₀^∞ dθ (θ²/2) exp(−2k_Fzθ) = 1/(2k_Fz)³ = 1/(8k_F³z³).

The prefactor is [Nm/(πħ³)](πħ²/m)² = πħN/m. A layer of thickness dz therefore contributes

d(1/τ) = πħN dz/(8m k_F³z³).

**(c) The slab**

Since ∫dz/z³ from d to d + W equals ½[1/d² − 1/(d+W)²],

1/τ = [πħN/(16m k_F³)] [1/d² − 1/(d+W)²].

With μ = eτ/m the mass cancels:

μ = 16e k_F³d² / {πħN [1 − d²/(d+W)²]}.

For W ≫ d the bracket tends to one:

μ = 16e k_F³d²/(πħN) = 16e(2πn)^{3/2}d²/(πħN).

At fixed n and N this is the required law, μ ∝ d².

One power of d is lost relative to a plane because a thick slab has no fixed number of effective scatterers. The contributions fall as 1/z³, so the first thickness d of an infinite slab supplies 1 − 1/4 = 3/4 of the rate. A larger spacer weakens each donor's effect, but the layer that matters becomes thicker in proportion to d.

For a thin slab, W ≪ d, the bracket is approximately 2W/d, and

μ → 8e k_F³d³/(πħNW).

This is the cubic law of a plane with areal donor density NW.

Fixed n is essential. If n fell as 1/d while the ionized slab stayed thick, the factor n^{3/2} would reduce the law to μ ∝ d^{1/2}.

**(d) Local exponent**

Put r = d/(d+W). In the strong-screening limit,

ln μ = constant + 2 ln d − ln(1 − r²).

At fixed W, dr/d ln d = dW/(d+W)² = r(1 − r). Hence

d ln μ/d ln d = 2 + 2r·r(1 − r)/(1 − r²) = 2 + 2r²/(1 + r).

This rises from 2 for a thick slab to 3 for a plane.

Finite screening acts the other way. For W → ∞, the depth integral of exp(−2qz) is exp(−2qd)/(2q). The small-angle factor contributes q², so the rate is proportional to

∫₀^∞ dq q exp(−2qd)/(1 + q/q_TF)².

With the weight q exp(−2qd), the mean wavenumber is

⟨q⟩ = [2/(2d)³]/[1/(2d)²] = 1/d.

Expanding the denominator to first order multiplies the rate by 1 − 2/(q_TFd). To the same order,

μ/μ_limit = 1 + 2/(q_TFd),

d ln μ/d ln d = 2 − 2/(q_TFd).

Corrections from large angles start at order 1/(k_Fd)², because at fixed q they enter through dθ = dq/[k_F√(1 − q²/4k_F²)].

**(e) Numerical example**

The density gives k_F = √(2π × 0.0015 nm⁻²) = 0.0971 nm⁻¹. The screening wavenumber is 0.196 nm⁻¹ and the Fermi energy is 5.36 meV.

At d = 40 nm,

k_F³d²/N = (0.09708³ × 40²)/(1.5×10⁻⁴) nm² ≈ 9.76×10³ nm².

Multiplying by 16e/(πħ) gives the thick-slab mobility, 7.55×10⁵ cm²/Vs. The actual slab has r = 40/140 = 0.286, so its strong-screening mobility is

7.55×10⁵/(1 − 0.286²) = 8.22×10⁵ cm²/Vs.

The full integral for an ideal sheet, with finite screening and all angles, gives 1.03×10⁶ cm²/Vs. This is 25% above the finite-slab limit. The first-order estimate for a thick slab, 2/(q_TFd) = 2/7.85, has the same size.

The three spacers compare as follows, at fixed n, N and W:

d = 20 nm: finite-slab limit 1.94×10⁵, full integral 2.80×10⁵ cm²/Vs, full exponent 1.82.
d = 40 nm: finite-slab limit 8.22×10⁵, full integral 1.03×10⁶ cm²/Vs, full exponent 1.96.
d = 60 nm: finite-slab limit 1.98×10⁶, full integral 2.33×10⁶ cm²/Vs, full exponent 2.08.

At 20 nm, k_Fd is only 1.94 and q_TFd is 3.93, so the limiting formula is 31% below the full integral. The exponent near 2 at 40 nm owes something to cancellation. With W/d held at 1000, so that finite thickness plays no part, the exponent at 40 nm is 1.82. The finite slab raises it by about 0.13, as 2r²/(1+r) predicts. The quadratic law itself appears when d grows at W/d = 1000: the exponent is 1.976 at 400 nm and 1.998 at 4000 nm. These last two spacers test the mathematics and do not describe a device.

**Role of the gate.** The slab holds NW = 1.5×10¹² cm⁻² of positive charge, ten times the charge of the channel. The gate must take up the rest. A bare surface can do the same: a surface barrier of 0.7 to 1 eV depletes roughly 80 to 100 nm at this doping, so removing the gate may still leave most of the slab ionized. If neither a gate nor a surface depletes the slab, the ionized charge only balances the channel, and its thickness is n/N = 10 nm. Then r = 40/50 = 0.8, the strong-screening mobility at 40 nm is 2.10×10⁶ cm²/Vs, and the exponent at fixed n is 2.71. In this case n itself falls as the spacer grows if nothing else is changed, so this exponent compares only samples designed to have the same n. With the band offset used below, shallow donors at a 40 nm spacer would give n near 2.8×10¹¹ cm⁻². Keeping 1.5×10¹¹ cm⁻² requires donors bound by about 0.12 eV, or a lower barrier.

The ungated estimate also treats the undepleted donors as neutral and inert, which suits deep donors at low temperature. Shallow donors at this doping exceed the Mott density, roughly 5×10¹⁶ cm⁻³ in AlGaAs, so an undepleted part of the slab would conduct in parallel with the channel and add to the screening. The 10 nm thickness is also less than the mean donor spacing N^{−1/3} = 19 nm, so a sharp ionized layer of uncorrelated donors is only a rough picture here. Within the estimate, the mobility is higher because fewer donors are charged, and the scaling is close to that of a plane. A thick doped layer therefore gives the quadratic law only if its ionized part is thick.

The spacer also has an electrostatic limit. At the interface the barrier's band edge lies above the Fermi level by the band offset, roughly 0.25 eV, less the subband energy and the Fermi energy, together 0.033 eV in a Fang-Howard description. The field of the channel lowers the edge by e²nd/ε across the spacer, and by a further e²n²/(2Nε) = 0.011 eV in the slab, where the field falls to zero at a depth n/N. The lowest edge is then about 0.16, 0.12 and 0.08 eV above the Fermi level for the three spacers. It would reach the Fermi level near 100 nm, where a parallel channel would begin to form. Full ionization fails earlier, once the edge comes within a donor binding energy of the Fermi level. These margins refer to the mean band edge; the random donor potential there fluctuates by 23 to 27 meV rms, so the margin at 60 nm is about three standard deviations. The three spacers therefore keep shallow donors ionized or nearly so, but deep donors, bound by roughly 0.1 eV, could stay partly neutral at the larger spacers. Holding n fixed between 20 and 60 nm requires a gate-bias change of about 0.08 V.

**Comparison with a real structure.** Spacers of tens of nanometres and densities near 10¹¹ cm⁻² are realistic for modulation-doped GaAs/AlGaAs. The doping was chosen low enough for a gate to deplete a thick slab. The finite thickness of the electron layer is one of the larger corrections. In a Fang-Howard description, with a hard wall and no depletion field, the mean electron depth is 15 nm, which raises the 40 nm mobility by 36% relative to the full ideal-sheet value. The hard wall overstates this: a self-consistent wavefunction that penetrates a 0.25 eV barrier gives about 26%, and a depletion charge of 5×10¹⁰ cm⁻² in the GaAs lowers that to about 20%. Taken separately against the full ideal-sheet value, a metal gate directly behind the slab adds 24%, and a Hubbard local-field correction, which weakens screening, subtracts 20%. The Hubbard form is too strong at the small q that matter here; a correction fixed by the compressibility of the two-dimensional gas subtracts about 15%. Background impurities at a rough 10¹⁴ cm⁻³ subtract 13%. At 1 K, a rough deformation-potential phonon estimate subtracts about 1%; it assumes classical phonon populations and so overstates the phonon effect at this temperature. Thermal smearing adds 0.2%. These changes are not simply additive: Fang-Howard width, gate and Hubbard correction together give about 1.5×10⁶ cm²/Vs. One occupied subband is marginal when the GaAs has no depletion field. In a one-subband Hartree calculation the potential flattens only about 3.5 meV above the first level, below the Fermi energy, so higher states would begin to fill. Adding local-density exchange and correlation puts the second level about 7 meV above the first, just above the Fermi energy. Residual acceptors widen the margin: a depletion charge of 10¹⁰ cm⁻² raises the spacing to about 10 meV and also makes the electron layer thinner. The screened potential fluctuates by 1.08 meV rms, or 0.20 of the Fermi energy, so linear screening is reasonable but not highly accurate.

The remote-donor mobility at 40 nm is thus roughly 1 to 2×10⁶ cm²/Vs within these models. Interface roughness, alloy scattering, piezoelectric phonons and deep-donor relaxation are left out, so this is not a prediction of the total measured mobility. The remaining values are in the numerical output.

Calculated quantities

```
Electron density: 1.50e+11 cm^-2
Donor density: 1.50e+17 cm^-3
Ionized slab thickness: 100 nm
Effective mass: 0.067 m_e; relative permittivity: 12.9
Fermi wavenumber: 0.0971 nm^-1
Screening wavenumber: 0.1963 nm^-1
Fermi energy: 5.36 meV
Spacer 20 nm: kF*d = 1.94, qTF*d = 3.93
  thick-limit mobility: 1.888e+05 cm^2/Vs
  finite-slab limit: 1.942e+05 cm^2/Vs
  full ideal-sheet integral: 2.803e+05 cm^2/Vs
  full local exponent: 1.817
  lowest barrier edge above E_F: 0.164 eV
Spacer 40 nm: kF*d = 3.88, qTF*d = 7.85
  thick-limit mobility: 7.552e+05 cm^2/Vs
  finite-slab limit: 8.223e+05 cm^2/Vs
  full ideal-sheet integral: 1.031e+06 cm^2/Vs
  full local exponent: 1.956
  lowest barrier edge above E_F: 0.122 eV
Spacer 60 nm: kF*d = 5.82, qTF*d = 11.78
  thick-limit mobility: 1.699e+06 cm^2/Vs
  finite-slab limit: 1.977e+06 cm^2/Vs
  full ideal-sheet integral: 2.332e+06 cm^2/Vs
  full local exponent: 2.075
  lowest barrier edge above E_F: 0.080 eV
Exponent at W/d=1000, d=40 nm: 1.8238
Exponent at W/d=1000, d=400 nm: 1.9755
Exponent at W/d=1000, d=4000 nm: 1.9975
Ungated ionized thickness n/N: 10.0 nm
Ungated limit mobility at d=40 nm: 2.098e+06 cm^2/Vs
Ungated limit exponent at d=40 nm: 2.711
Changes below: d=40 nm, relative to full ideal-sheet result
Mean electron depth 3/b: 15.24 nm
Electron-layer width: +36.2 %
Gate screening: +23.8 %
Hubbard local field: -19.9 %
Background impurity density: 1.0e+14 cm^-3
Background-only mobility: 7.000e+06 cm^2/Vs
Background added: -12.8 %
Temperature: 1.0 K
Phonon-only mobility estimate: 8.666e+07 cm^2/Vs
Phonons added: -1.2 %
Thermal smearing: +0.161 %
RMS potential: 1.08 meV
RMS potential / Fermi energy: 0.202
Largest barrier field: 0.189 MV/cm
Rough band offset used: 0.25 eV
Largest spacer with barrier edge above E_F: 98.2 nm
Barrier edge at gate above Fermi level: 0.975 eV
Gate bias for 1.0 eV Schottky barrier: +0.025 V
Gate-bias change, smallest to largest spacer: +0.084 V
Tunnelling exponent, lower bound: 130
```
